\textbf{Conventions.} Free electrons of mass $m$ at zero temperature, both spins counted, feel the potential $V(e^{i\mathbf G\cdot\mathbf r}+e^{-i\mathbf G\cdot\mathbf r})$ with $V>0$. Energies $\Omega$ and $E$ are per volume. Write $E_B=\hbar^2(G/2)^2/2m$ for the free energy at the centre of the Bragg plane, $E_F$ for the free Fermi energy, $\eta=E_F-E_B$, and $y_+=\max(y,0)$. In the two-wave treatment each pair $(\mathbf k,\mathbf k-\mathbf G)$ is diagonalised by itself, and the shifts from the free energies are summed over all pairs.

\textbf{Student.} Second-order perturbation theory divides by $\epsilon_{\mathbf k}-\epsilon_{\mathbf k-\mathbf G}$. If the plane cuts the Fermi sphere, that denominator vanishes on a whole disc of occupied states. I don't see why the total energy should survive.

\textbf{Lecturer.} Then compute the total before judging the single terms.

\section*{Problem 1: the two-wave total}

Find the change $\Delta\Omega$ of the grand potential at chemical potential $\mu=E_F$.

\textbf{Solution.}

\textbf{Lecturer.} Let $q$ be the component of $\mathbf k$ along $\mathbf G$, measured from $G/2$, and let $x=\hbar^2Gq/2m$. Apart from the in-plane kinetic energy, the two free energies are $E_B+x^2/4E_B\pm x$. Coupling them by $V$ gives
\begin{equation}
E_\pm=E_B+\frac{x^2}{4E_B}\pm S,\qquad S=\sqrt{x^2+V^2}.
\end{equation}

\textbf{Student.} And the in-plane motion?

\textbf{Lecturer.} It has the constant density of states $m/\pi\hbar^2$ per area. A subband with bottom $b$ therefore contributes $-(m/2\pi\hbar^2)\,[(\mu-b)_+]^2$. Put $A=\eta-x^2/4E_B$. Integrate over $dq/2\pi$, with $dq=(2m/\hbar^2G)\,dx$, and use the symmetry in $x$:
\begin{equation}
\Delta\Omega=-C\int_0^\infty\! dx\,\Big\{(A+S)_+^2+(A-S)_+^2-(A+x)_+^2-(A-x)_+^2\Big\},\qquad C=\frac{m^2}{\pi^2\hbar^4G}.
\end{equation}
Here $(y)_+^2$ means $(y_+)^2$.

\section*{Problem 2: what the principal value does}

Find the second-order energy and show that the plane causes no divergence in it.

\textbf{Solution.}

\textbf{Student.} A state at $+x$ is shifted by $V^2/2x$, and its partner at $-x$ by $-V^2/2x$. Each integral diverges at $x=0$.

\textbf{Lecturer.} The principal value pairs equal distances on the two sides of the plane. The subband occupations are proportional to $(A-x)_+$ and $(A+x)_+$, so
\begin{equation}
\Delta\Omega_2=-CV^2\int_0^\infty\! dx\,\frac{(A+x)_+-(A-x)_+}{x}.
\end{equation}
If both states are occupied, the numerator $(A+x)-(A-x)$ is twice $x$, which cancels the $x$ in the denominator. The divergences have cancelled.

\textbf{Student.} That makes second order finite. It doesn't make it right.

\textbf{Lecturer.} Compare it with Problem 1 where both two-wave subbands and both free subbands are filled. The curly bracket there is $2(S^2-x^2)$, or twice $V^2$, which is the second-order integrand, with nothing left over. The states on the disc that worried you agree pair by pair once the in-plane sum is done.

The integral itself is elementary. With $\kappa=k_F/(G/2)$, so that $\eta=E_B(\kappa^2-1)$,
\begin{equation}
\Delta\Omega_2=-CV^2\left\{2E_B\kappa+\eta\ln\left|\frac{\kappa+1}{\kappa-1}\right|\right\}.
\end{equation}
This is the Lindhard result. Near contact, $\eta\to0$, its singular part is $+CV^2\eta\ln|\eta/E_B|$: the energy stays finite, but its slope in $\eta$ diverges.

\section*{Problem 3: the error away from contact}

Keep $\eta\neq0$ fixed and let $V\to0$. Show that $\Delta\Omega-\Delta\Omega_2=O(V^4)$.

\textbf{Solution.}

\textbf{Student.} A Taylor series in $V^2$ has coefficients like $1/x^3$. You can't integrate those down to $x=0$.

\textbf{Lecturer.} One needn't. For $\eta>0$ choose a fixed $x_0$ so small that, for small $V$, all four subbands are filled when $x<x_0$. By Problem 2 this region contributes no error. For $\eta<0$ choose $x_0$ so that all four are empty there. Again there is no error.

For $x>x_0$ let $d=S-x$. Two bounds suffice:
\begin{equation}
\left|(y\pm d)_+^2-y_+^2\mp2y_+d\right|\le d^2\le\frac{V^4}{4x^2},\qquad 0\le\frac{V^2}{2x}-d\le\frac{V^4}{8x^3}.
\end{equation}
The first holds because $y_+^2$ has the slope $2y_+$, and $|2z_+-2y_+|\le2|z-y|$ for all $y$ and $z$. The second follows from $d=V^2/(S+x)$. The occupied range of $x$ is bounded, so the integral of both errors is at most a constant times $V^4$.

\textbf{Student.} A constant that depends on $\eta$.

\textbf{Lecturer.} Yes, and it grows as $x_0$ shrinks towards zero with $\eta$. The next problem finds how the growth ends.

\section*{Problem 4: the error near contact}

Let $V\to0$ at fixed $t=\eta/V$. Find the leading error.

\textbf{Solution.}

\textbf{Lecturer.} Measure everything in units of $V$: $x=Vu$, $s=\sqrt{u^2+1}$, $\delta=V/4E_B$, so $A=V(t-\delta u^2)$. Then
\begin{equation}
\Delta\Omega-\Delta\Omega_2=CV^3K_\delta(t),
\end{equation}
where $-K_\delta$ is the integral over $u$ of the bracket of Problem 1 minus the second-order integrand of Problem 2, in these units.

For large $u$ the integrand is $2(t-\delta u^2)(s-u-1/2u)$, and the last factor tends to $-1/8u^3$. The part with $t$ converges. The part with $\delta$ gives a logarithm cut off at $u\sim1/\delta$, hence a change of order $\delta\ln(1/\delta)$, which vanishes in the limit. So set $\delta=0$ and call the limit $K(t)$.

\textbf{Student.} Take $0<t<1$ first. The upper two-wave subband is empty, because $s\ge1>t$.

\textbf{Lecturer.} Good. For $u<t$ the integrand is $2t(s-u)-(t-u)^2-1$, and for $u>t$ it is $2t(s-u)-t/u$. With
\begin{equation}
\int_0^U(2s-2u)\,du\to\ln(2U)+\tfrac12\qquad(U\to\infty),
\end{equation}
the terms in $\ln U$ cancel, and
\begin{equation}
K(t)=\frac t2+\frac{t^3}{3}-t\ln(2t),\qquad 0<t\le1.
\end{equation}
For $t>1$ the upper subband is filled up to $u=r=\sqrt{t^2-1}$. Its term $\int_0^r(t-s)^2du$ enters $K$ with a minus sign:
\begin{equation}
K(t)=\frac t2+\frac{t^3}{3}-t\ln(2t)+t\,\mathrm{arcosh}\,t-\frac{r(t^2+2)}{3},\qquad t\ge1.
\end{equation}

\textbf{Student.} And if the sphere stops short of the plane?

\textbf{Lecturer.} Use $y_+^2+(-y)_+^2=y^2$. Adding the integrands at $t$ and $-t$ gives $2(s^2-u^2-1)=0$ for every $u$. Hence $K(-t)=-K(t)$, and $K(0)=0$.

\textbf{Student.} So at contact itself the cubic term is zero? I expected it to be largest there.

\textbf{Lecturer.} It is largest to either side. For $0<t<1$ the condition $K'(t)=0$ reads $t^2-\tfrac12=\ln(2t)$. Its root there is $t=$ 0.341, where $K=$ 0.314. For $t>1$ one finds $K''=(t-r)^2/t>0$, while $K'\to0$ as $t\to\infty$. Thus $K'$ is negative there, and no second maximum follows. For large $t$ the expansion gives
\begin{equation}
K(t)\to\frac1{8t},\qquad CV^3K\to\frac{CV^4}{8\eta}.
\end{equation}
The quartic error thus grows as $1/\eta$ until $|\eta|\sim V$, where it has become cubic.

\textbf{Student.} Shouldn't there be a logarithm in the cubic term? The Lindhard part has one.

\textbf{Lecturer.} Add the two. For $|\eta|<V$ the singular second-order part and the correction together are
\begin{equation}
CV^2\left\{\eta\ln\frac{V}{2E_B}+\frac\eta2+\frac{\eta^3}{3V^2}\right\}.
\end{equation}
The term $\eta\ln|\eta|$ has gone, which is the rounding of the Lindhard singularity. The logarithm of $V$ belongs to the total. The leading correction is $V^3$ times a function of $t$ alone.

\section*{Problem 5: from fixed chemical potential to fixed electron number}

\textbf{Student.} A piece of metal keeps its electrons, not its chemical potential.

Find the error in the energy at fixed electron density $n$.

\textbf{Solution.}

\textbf{Lecturer.} Let $\delta n=-\partial\Delta\Omega/\partial\mu$ at $\mu=E_F$, and let $g=mk_F/\pi^2\hbar^2$ be the free density of states. To keep $n$, the chemical potential moves by $-\delta n/g$ to leading order. In $E=\Omega+\mu n$ the free part then contributes $-\delta n^2/2g$ and the change of $\Delta\Omega$ contributes $+\delta n^2/g$. So
\begin{equation}
E-E_0=\Delta\Omega(E_F)+\frac{\delta n^2}{2g}+\dots
\end{equation}
Differentiating Problem 1 gives $\delta n=CV^2h$ with
\begin{equation}
\frac h2=\int_0^\infty\! du\,\Big\{(a+s)_++(a-s)_+-(a+u)_+-(a-u)_+\Big\},\quad a=t-\delta u^2.
\end{equation}
Since $g=4E_BC\kappa$, the added energy is $CV^3P$ with $P=\delta h^2/2\kappa$.

\textbf{Student.} How big is $h$?

\textbf{Lecturer.} At fixed $\eta$ the bounds of Problem 3 make $\delta n$ of order $V^2$, so the addition is $O(V^4)$. At fixed $t$ the tail $s-u\to1/2u$ makes $h$ of order $\ln(1/\delta)$. With the second-order energy $E_{\mathrm L}=\Delta\Omega_2(E_F)$, therefore,
\begin{equation}
E-E_0-E_{\mathrm L}=CV^3K(\eta/V)+O\!\left(V^4\ln^2(E_B/V)\right)\quad\text{at fixed }t,
\end{equation}
and the whole error is $O(V^4)$ at fixed $\eta\ne0$.

\section*{Problem 6: a compressed metal line}

A model wiring metal is face-centred cubic with three free electrons per atom, an assumed cube edge $a_c=$ 0.4 nm and an assumed $V=$ 0.1 eV for a single pair $\pm\mathbf G$. It is compressed along one cube edge by a fraction $e$, with the sideways edges and $V$ held fixed. The vector $\mathbf G$ points along the compressed edge and belongs to lattice planes half that edge apart. Find the compression at which the sphere touches the plane, and the error of second order at $e=$ 15, 16.2 and 16.6 per cent.

\textbf{Solution.}

\textbf{Student.} Compression raises the density, so the sphere grows. Why would it ever leave the plane?

\textbf{Lecturer.} Because the plane moves faster. With $\lambda=1-e$,
\begin{equation}
\frac G2=\frac{2\pi}{a_c\lambda},\qquad k_F=\frac1{a_c}\left(\frac{(6\pi)^2}{\lambda}\right)^{1/3},\qquad \kappa=\left(\frac{\lambda}{\lambda_c}\right)^{2/3},\quad \lambda_c=\frac{\sqrt{2\pi}}3 .
\end{equation}
Contact comes at $e=1-\lambda_c$, which is 16.4 per cent. Below that compression the plane cuts the sphere; above it the sphere lies inside.

The atomic volume is $a_c^3\lambda/4$. The table gives the closed form $K$, the integral $K_\delta$ with the curvature kept, the fixed-number term $P$, the second-order energy $E_{\mathrm L}$ per atom, and the error $CV^3(K_\delta+P)$ per atom.

\begin{center}
\begin{tabular}{ccccccc}
$e$ (\%) & $t$ & $K$ & $K_\delta$ & $P$ & $E_{\mathrm L}$ (meV) & error ($\mu$eV)\\
\hline
15 & 3.01 & 0.0419 & 0.0399 & 0.0255 & −1.79 & 0.420\\
16.2 & 0.525 & 0.285 & 0.282 & 0.0483 & −1.70 & 2.06\\
16.6 & −0.333 & −0.314 & −0.317 & 0.0504 & −1.65 & −1.65
\end{tabular}
\end{center}

\textbf{Student.} The last two errors have opposite signs.

\textbf{Lecturer.} That is the odd function $K$ at work. In the first two rows, where the plane cuts the sphere, second order puts the energy too low. In the last row, where the sphere has drawn back, second order puts it too high. In all three rows the error is less than a hundredth of $|E_{\mathrm L}|$.

\textbf{Student.} So my disc of vanishing denominators was never the trouble.

\textbf{Lecturer.} The disc cancels. The cubic error comes from the rim of the sphere when it lies within an energy of order $V$ of the plane's centre.